Where the Field-Induced First-Order Line of a Hafnia-Type Ferroelectric Ends

A thin film between metal electrodes has a uniform polarization P along the field E. Its equation of state is

E = αP + βP³ + γP⁵, with β < 0 and γ > 0.

The coefficients absorb all numerical factors, so the free energy density, measured from the state P = 0, is

g(P) = αP²/2 + βP⁴/4 + γP⁶/6, with E = dg/dP.

At fixed temperature and field the equilibrium state is the global minimum of F(P) = g(P) − EP. Temperature T enters through α alone, which rises linearly, dα/dT = a > 0. Strain, composition and film thickness are held fixed, and fluctuations are left out: this is a mean-field model.

The field-induced first-order line is the set of points (α, E) with E > 0 at which the equilibrium polarization jumps. The sign change P → −P gives a mirror line at E < 0. Reversal between two opposite polar states at E = 0 is a different first-order transition and is not counted here. The abbreviation b = |β|/γ, which has the dimension of P², is used throughout.

**(a) For which α can a jump be ruled out from the shape of E(P) alone? Find the polarization and field at the border.**

Solution. A jump needs two values of P at the same E, so it is impossible if E(P) is strictly increasing. The slope is

dE/dP = α + 3βP² + 5γP⁴ = α − 3γbP² + 5γP⁴.

Completing the square in P² gives

dE/dP = 5γ(P² − 3b/10)² + α − 5γ(3b/10)².

The last term is 5γ · 9b²/100 = 9γb²/20 = 9β²/(20γ). The smallest slope is therefore α − α_c, with

α_c = 9β²/(20γ), reached at P_c² = 3b/10 = 3|β|/(10γ).

For α > α_c the slope is positive everywhere. For α = α_c it vanishes only at P = ±P_c, and E(P) is still strictly increasing. No jump exists in either case.

At the border the curve has a horizontal inflection. The second derivative, 6βP + 20γP³, vanishes at P_c, and the third is

d³E/dP³ = 6β + 60γP_c² = −6|β| + 18|β| = 12|β| > 0.

The field there follows by inserting P_c² and α_c:

E_c = P_c(α_c − γbP_c² + γP_c⁴) = γb²P_c(9/20 − 3/10 + 9/100) = (6β²/25γ)P_c.

Close to this point, at α = α_c, the curve is E − E_c ≈ (12|β|/6)(P − P_c)³ = 2|β|(P − P_c)³. The differential susceptibility dP/dE diverges there.

This does not yet prove that the equilibrium line reaches the border. A falling part of E(P) shows that some states are unstable; where the global minimum jumps is a separate question.

**(b) Suppose two states P₁ < P₂ coexist at a field E > 0. Find α and E in terms of their mean.**

Solution. Both states are global minima of F, with a common value F₀. The polynomial F − F₀ has degree six, is nowhere negative, and touches zero at P₁ and P₂. Each is thus a double root. Define

s = (P₁ + P₂)/2, m = P₁P₂, q = (P − P₁)(P − P₂) = P² − 2sP + m.

What remains after removing q² is a quadratic factor with unknown u and v:

F − F₀ = (γ/6) q² (P² + uP + v).

The square is

q² = P⁴ − 4sP³ + (4s² + 2m)P² − 4smP + m².

Now compare coefficients with F = αP²/2 + βP⁴/4 + γP⁶/6 − EP, after dividing both sides by γ/6.

The P⁵ term is absent from F, so u − 4s = 0 and u = 4s.

The P³ term is also absent:

−4sv + u(4s² + 2m) − 4sm = 4s(4s² + m − v) = 0.

The P term gives

−4smv + um² = −4sm(v − m) = −6E/γ.

If s were zero, this last equation would give E = 0, contrary to assumption. Hence s ≠ 0 and v = 4s² + m. The quadratic factor becomes

P² + 4sP + 4s² + m = (P + 2s)² + m.

The P⁴ term fixes m. On the side of F it equals 6β/(4γ) = −3b/2, so

v − 4su + 4s² + 2m = 3m − 8s² = −3b/2,

m = 8s²/3 − b/2.

The P² term fixes α:

3α/γ = v(4s² + 2m) − 4smu + m²
= (4s² + m)(4s² + 2m) − 16s²m + m²
= 16s⁴ − 4s²m + 3m².

Inserting m, the two last pieces are

−4s²m = −32s⁴/3 + 2bs²,
3m² = 64s⁴/3 − 8bs² + 3b²/4.

The sum is 80s⁴/3 − 6bs² + 3b²/4, and therefore

α = γ(80s⁴/9 − 2bs² + b²/4).

Finally v − m = 4s² turns the P equation into 16s³m = 6E/γ. The coexistence field, called E_t from here on, is

E_t = (8γ/3)s³m.

**(c) Which values of s describe true equilibrium at E > 0? Find both ends of the line.**

Solution. If m were negative, (P + 2s)² + m would be negative on an interval around P = −2s. Since q² vanishes at only two points, F would fall below F₀ somewhere in that interval, and P₁ and P₂ would not be global minima. So m ≥ 0. With E_t > 0 this requires m > 0 and s > 0. From the expression for m,

m > 0 means s² > 3b/16.

The two states are P₁,₂ = s ∓ (s² − m)^(1/2). They are real and distinct if

s² − m = b/2 − 5s²/3 > 0, which means s² < 3b/10.

Conversely, for any s > 0 with 3b/16 < s² < 3b/10, the quadratic factor is positive. Then F − F₀ is zero at P₁ and P₂ and positive elsewhere, so both are global minima. A small increase δE changes their F by −P₁δE and −P₂δE, which favours P₂; a decrease favours P₁. The equilibrium polarization really jumps. It cannot jump without coexistence, because by continuity the states on both sides of a jump are global minima at the jump field.

It remains to translate the range of s² into a range of α:

dα/d(s²) = γ(160s²/9 − 2b).

At s² = 3b/16 this equals γb(10/3 − 2) = 4|β|/3, and it grows with s². So α increases throughout the interval, and each α in the resulting range has one coexistence field. At the lower end

α_start = γb²(5/16 − 6/16 + 4/16) = 3β²/(16γ).

There m = 0, so E_t = 0, P₁ = 0 and P₂² = 4s² = 3b/4. The nonpolar state and the two polar states ±P₂ have equal free energy. At the upper end

α = γb²(4/5 − 3/5 + 1/4) = 9β²/(20γ) = α_c.

There m = 4b/5 − b/2 = 3b/10 = s², so the two states merge at P_c. The field is (8γ/3)s⁵ = (8γ/3)(9b²/100)P_c = (6β²/25γ)P_c, the value E_c of part (a). The field-induced first-order line therefore occupies

3β²/(16γ) < α < 9β²/(20γ)

and ends at the upper bound.

Below α_start the equilibrium state is already polar at zero field, and a positive field changes it smoothly. Above α_c the nonpolar state also polarizes smoothly. As β → 0 from below, both bounds, P_c and E_c go to zero and the line shrinks to a point. For β ≥ 0 the slope of E(P) has no minimum at nonzero P, and this line does not exist.

A direct numerical search for the global minimum was made with β = −0.002, γ = 4.5×10⁻⁶ and again with β = −3, γ = 0.7. In both cases the line starts at 0.187500 and ends at 0.449987 in units of β²/γ. The second number lies slightly below 0.45 because the search counted a jump only if it exceeded 0.005 b^(1/2); part (d) gives the size of this offset.

**(d) How does the line slope, and how does the jump close at its end?**

Solution. Move along the line by dα and dE. Each coexisting state is stationary in P, so its F changes only through the explicit α and E:

dF₁ = (P₁²/2)dα − P₁dE, dF₂ = (P₂²/2)dα − P₂dE.

The two must stay equal, so (P₂ − P₁)dE = (P₂² − P₁²)dα/2, and

dE_t/dα = (P₁ + P₂)/2 = s, dE_t/dT = as.

This is the Clausius–Clapeyron relation of the model. The polarization part of the entropy density is −aP²/2, so the jump to the more polar state lowers the entropy by a(P₂² − P₁²)/2. Heating therefore raises the field needed to induce that state.

For the size of the jump, set s² = 3b/10 − ξ with small ξ > 0. From part (c),

P₂ − P₁ = 2(b/2 − 5s²/3)^(1/2) = 2(5ξ/3)^(1/2).

At the end dα/d(s²) = γ(16b/3 − 2b) = 10|β|/3, so to leading order ξ = 3(α_c − α)/(10|β|). Hence

P₂ − P₁ ≈ [2(α_c − α)/|β|]^(1/2).

The exponent 1/2 belongs to mean-field theory. With a detection threshold of 0.005 b^(1/2), the search must stop at α_c − α = |β| · (2.5×10⁻⁵ b)/2 = 1.25×10⁻⁵ β²/γ. This accounts for the offset noted above.

**(e) At which fields does a slowly driven, uniform film switch if it stays in a metastable state as long as possible?**

Solution. A local minimum disappears where dE/dP = 0. This is a quadratic equation in P², with roots

P² = [3|β| ± (9β² − 20αγ)^(1/2)]/(10γ).

For 0 < α < α_c both roots are positive. On a rising field the less polar state is lost at the smaller root, which gives the forward switching field. On a falling field the more polar state is lost at the larger root, which gives the return field. At α_c the roots coincide, so both fields meet the equilibrium line at its end.

The return field vanishes when E = 0 and dE/dP = 0 hold together at nonzero P:

α − γbP² + γP⁴ = 0, α − 3γbP² + 5γP⁴ = 0.

Subtracting the second from the first gives 2γbP² − 4γP⁴ = 0, so P² = b/2. Then α = γb²(1/2 − 1/4) = β²/(4γ). The return field grows with α, because its derivative with respect to α is the value of P at the larger root. For β²/(4γ) < α < 9β²/(20γ) it is positive, and the film shows one hysteresis loop at positive and one at negative field. For 3β²/(16γ) < α < β²/(4γ) a film that has been polarized stays polar after the field is removed, although the nonpolar state has the lower free energy.

**(f) Evaluate the line for an 8 nm film with β = −0.0020 and γ = 4.5×10⁻⁶, where E is in MV/cm and P in µC/cm². Take α = 0.300 at 300 K and a = 0.0010 per kelvin.**

Solution. Here b = 0.0020/(4.5×10⁻⁶) = 444.4 and β²/γ = 0.8889. The three special values of α are

start: 3 × 0.8889/16 = 0.1667, at 300 − 133.3 = 166.7 K;
onset of the double loop: 0.8889/4 = 0.2222, at 222.2 K;
end: 9 × 0.8889/20 = 0.4000, at 400 K, or 127 °C.

At the end P_c = (0.3 × 444.4)^(1/2) = 11.55 µC/cm² and E_c = 0.24 × 0.8889 × 11.55 = 2.46 MV/cm. Across 8 nm this is 1.97 V.

For a given α, the quadratic equation of part (b) is solved for s². The larger root is the one in the allowed interval:

s² = (9b/80){1 + [1 − (80/9)(1/4 − αγ/β²)]^(1/2)}.

At 300 K, αγ/β² = 0.300/0.8889 = 0.3375. The square root is (1.7778)^(1/2) = 1.3333, so

s² = 0.1125 × 444.4 × 2.3333 = 116.7, s = 10.80,
m = 8 × 116.7/3 − 222.2 = 88.9,
P₁,₂ = 10.80 ∓ (116.7 − 88.9)^(1/2) = 5.53 and 16.07 µC/cm²,
E_t = (8/3) × 4.5×10⁻⁶ × 10.80³ × 88.9 = 1.34 MV/cm.

For the loop, (9β² − 20αγ)^(1/2) = (3.6×10⁻⁵ − 2.7×10⁻⁵)^(1/2) = 0.0030. The limits are P² = (0.0060 ∓ 0.0030)/(4.5×10⁻⁵) = 66.7 and 200. The equation of state gives

forward: 8.165 × (0.300 − 0.1333 + 0.0200) = 1.52 MV/cm,
return: 14.14 × (0.300 − 0.4000 + 0.1800) = 1.13 MV/cm.

At 85 °C the same steps give coexistence at 1.99 MV/cm between 7.96 and 14.56 µC/cm², with switching at 2.04 and 1.93 MV/cm. The loop has narrowed from 0.39 to 0.11 MV/cm, and the polarization jump at coexistence has fallen from 10.5 to 6.6 µC/cm².

For a memory capacitor the return field matters. At 300 K it is positive, so this ideal film keeps no polar state at zero internal field. Two states can be held at zero applied voltage if a built-in field lies between 1.13 and 1.52 MV/cm. At 85 °C that window is 1.93 to 2.04 MV/cm. Both windows are outer limits without thermal activation; part (g) shows that a small grain has narrower ones or none. The two windows do not overlap, so a fixed built-in field cannot hold two states at both temperatures in this model.

**(g) How far can these numbers be trusted for a real film?**

Solution. The parameters are round values in the rough regime of antiferroelectric-like ZrO₂ and Zr-rich hafnia capacitors: a permittivity of some tens, switching fields of one to a few MV/cm (the forward field of the example lies at the low end) and polarizations of ten to twenty µC/cm². The zero-field susceptibility of the example at 300 K is 37.6. The temperature slope a is the least certain choice. The end lies 0.100/a above 300 K, so half the slope would put it at 500 K instead of 400 K. The value 400 K illustrates the model and is not a prediction for ZrO₂. Real films also break the assumption of one uniform, single-crystal polarization, and the estimates below show how much some of the neglected effects matter.

The end varies as β². If |β| is 5% smaller at fixed γ and α(T), α_c changes by 0.400 × (0.95² − 1) = −0.039, and the end moves down by 39 K. The 5% is an assumed change, so this number shows how sensitive the end is to β, not how uncertain β is. If β itself depends on temperature, the end must instead be found from α(T) = 9β(T)²/(20γ), and the shift can differ.

An interfacial dielectric layer lowers the end too. Let λ be its thickness divided by that of the film, and ε its permittivity. Without interface charge, the layer field is (ε₀E + P)/(ε₀ε), and the voltage per film thickness is

E(1 + λ/ε) + λP/(ε₀ε).

The last term adds to the linear coefficient. For 0.5 nm and ε = 30 it adds 0.0235, while the factor 1 + λ/ε differs from one by only 0.2%. The voltage-driven jump then ends 23.5 K lower, if the polarization stays uniform.

In a grain whose polar axis is tilted by 45°, only E cos 45° acts along the axis. Without transverse response and coupling between grains, α_c is unchanged but the end field rises from 2.46 to 3.48 MV/cm. A film with many orientations thus spreads its jumps over a range of fields. With a rough breakdown field of 4.0 MV/cm, the aligned grain reaches its end at 0.62 of breakdown and the tilted one at 0.87.

The jump also releases heat. At 300 K the entropy drop is 0.0010 × (16.07² − 5.53²)/2 = 0.114 J/(cm³ K), since 1 MV/cm times 1 µC/cm² is 1 J/cm³. With a rough heat capacity of 2.7 J/(cm³ K), a jump without heat loss would warm the film by about 300 × 0.114/2.7 = 13 K if the new polarization then stayed fixed. Warming also raises the coexistence field, so without heat loss the jump cannot complete at the fixed field of 1.34 MV/cm: the fully switched state there would have less total entropy than the starting state. The field has to rise while the film converts part by part. Equal total entropy at both ends of this reversible path, with the upper polarization taken on the coexistence line at the final temperature, gives a rise of 12.4 K. By the slope of part (d), the jump is then spread over about 0.0010 × 10.8 × 12.4 = 0.13 MV/cm. Heat flow into the electrodes reduces the effect.

Thermal fluctuations blur the end. For an isolated cubic grain of 8 nm that switches uniformly, the barrier at coexistence is 2.13 eV at 300 K, or 82 kT. It falls to kT at 387 K, so over the last 13 K below the end such a grain has no well-defined jump. The ideal loop is lost much earlier. With an assumed attempt rate of 10¹³ per second, the dwell time at coexistence drops to 1 µs near 350 K. At 85 °C the barrier is 12 kT and the dwell time about 10 ns, so such a grain holds no state there. At 300 K both barriers exceed 50 kT only for fields from 1.29 to 1.39 MV/cm. Nonuniform switching can have a lower barrier, which would narrow this range or remove it.

Direct tunnelling is small by comparison. For an ideal barrier of 2.0 eV and a mass of 0.2 electron masses, the zero-temperature estimate at the end field is 1.5×10⁻⁸ A/cm², good to about a factor of two for this barrier. In 1 µs this carries 1.5×10⁻⁸ µC/cm². At 400 K, where the end lies, thermally excited electrons raise the current to between 3×10⁻⁸ and 10⁻⁷ A/cm², depending on how the transmission and the transverse momentum are treated, and the charge is still far below the polarization charge. Conduction through defects is not included and may be larger.

The main values used in (f) and (g) are listed in the numerical output below.

Computed results

```
beta = -0.0020 (MV/cm)/(uC/cm2)^3
gamma = 4.50e-06 (MV/cm)/(uC/cm2)^5
alpha at 300 K = 0.300 (MV/cm)/(uC/cm2)
alpha slope = 0.0010 (MV/cm)/(uC/cm2)/K
film thickness = 8.0 nm
zero-field susceptibility at 300 K = 37.6 (no unit)
beta^2/gamma = 0.8889 (MV/cm)/(uC/cm2)
searched start, example = 0.187500 beta^2/gamma
searched end, example = 0.449987 beta^2/gamma
searched start, second set = 0.187500 beta^2/gamma
searched end, second set = 0.449987 beta^2/gamma
alpha at start = 0.1667 (MV/cm)/(uC/cm2)
alpha at double-loop onset = 0.2222 (MV/cm)/(uC/cm2)
alpha at end = 0.4000 (MV/cm)/(uC/cm2)
temperature at start = 166.7 K
temperature at double-loop onset = 222.2 K
temperature at end = 400.0 K
polarization at end = 11.55 uC/cm2
field at end = 2.463 MV/cm
film voltage at end = 1.97 V
300.00 K: coexistence field = 1.344 MV/cm
300.00 K: lower polarization = 5.53 uC/cm2
300.00 K: upper polarization = 16.07 uC/cm2
300.00 K: forward switching field = 1.524 MV/cm
300.00 K: return switching field = 1.131 MV/cm
358.15 K: coexistence field = 1.986 MV/cm
358.15 K: lower polarization = 7.96 uC/cm2
358.15 K: upper polarization = 14.56 uC/cm2
358.15 K: forward switching field = 2.036 MV/cm
358.15 K: return switching field = 1.931 MV/cm
searched line slope at 300 K = 10.801 uC/cm2
assumed change of |beta| = -5 %
shift of end by that change = -39.0 K
layer thickness = 0.5 nm, permittivity = 30
shift of end by layer = -23.5 K
end field with axis tilted 45 deg = 3.48 MV/cm
rough breakdown field = 4.0 MV/cm
end field / breakdown field = 0.62
rough heat capacity = 2.7 J/(cm3 K)
entropy drop at 300 K jump = 0.1139 J/(cm3 K)
adiabatic heating at 300 K jump = 12.7 K
grain barrier at 300 K = 2.13 eV
grain barrier / kT = 82
grain barrier equals kT at 387.1 K
tunnel barrier = 2.0 eV, mass = 0.2 m_e
tunnel current at end field = 1.5e-08 A/cm2
tunnel charge in 1 us = 1.5e-08 uC/cm2
```
